# Extrinsic transconductance of a saturated transistor with source contact resistance

## Question

A transistor with a two-dimensional channel is biased in saturation. Its intrinsic transconductance is \(g_i = 2\) mS/µm. The source and drain resistances are \(R_s = R_d = 100\) Ω µm. The operating current is \(I = 0.30\) mA/µm, the external drain voltage is \(V_D = 0.50\) V and the temperature is 300 K. Unless a part says otherwise, the output conductance is negligible, the resistances are constant, no gate current flows and the temperature does not change.

Currents and conductances are per unit channel width. Resistances are multiplied by the width, since a wider contact has a proportionally smaller resistance. All external voltages are measured from the grounded source terminal. A prime marks a voltage measured from the internal source, the point where the channel begins, behind the source resistance.

## (a) Derive the extrinsic transconductance

*Express \(g_{ext} = dI/dV_G\), taken at fixed \(V_D\), through \(g_i\) and \(R_s\).*

**Answer.** The current enters at the drain and leaves through the grounded source terminal. On its way out it crosses \(R_s\), so the internal source lies at the positive potential \(IR_s\). The voltage that controls the channel is therefore

\[
V_{GS}' = V_G - I R_s .
\]

No gate current flows, so there is no further drop in the gate lead. The intrinsic transconductance is defined by the response to this internal voltage, \(g_i = dI/dV_{GS}'\). In saturation with negligible output conductance, the current responds to no other voltage. For small changes,

\[
dI = g_i\,dV_{GS}' = g_i\,(dV_G - R_s\,dI),
\]

where \(R_s\) was held constant in differentiating \(IR_s\). Moving the term with \(dI\) to the left gives

\[
dI + g_iR_s\,dI = g_i\,dV_G
\quad\Longrightarrow\quad
(1+g_iR_s)\,dI = g_i\,dV_G ,
\]

and division by \((1+g_iR_s)\,dV_G\) gives

\[
g_{ext} = \frac{g_i}{1+g_iR_s}.
\]

This is negative feedback. A rise in current lifts the internal source and so removes part of the gate drive that caused the rise.

The derivation assumes no particular current law. It needs only the local slope \(g_i\) at the actual internal bias, so it holds equally for a device whose current is linear or quadratic in the gate drive. For a large gate swing \(g_i\) may vary along the way, and the full circuit equation must then be solved.

## (b) Evaluate it and examine two limits

*Find \(g_{ext}\). What happens for very small and very large \(g_iR_s\)?*

**Answer.** The width cancels in the product \(g_iR_s\), which is a pure number:

\[
g_iR_s = (2\times10^{-3}\ \text{S/µm})(100\ \Omega\,\text{µm}) = 0.20 .
\]

Hence

\[
g_{ext} = \frac{2\ \text{mS/µm}}{1.20} = 1.67\ \text{mS/µm} = 1667\ \text{S/m}.
\]

The source resistance removes 16.7 % of the intrinsic value. The loss is not 20 %, because the fraction lost is

\[
1-\frac{g_{ext}}{g_i} = 1-\frac{1}{1+g_iR_s} = \frac{g_iR_s}{1+g_iR_s} = \frac{0.20}{1.20}.
\]

For \(g_iR_s \ll 1\), the expansion \(1/(1+x)\approx 1-x\) gives \(g_{ext}\approx g_i(1-g_iR_s)\). Here that would be 1.60 mS/µm, which is 4 % below the full result, so the product is not quite small enough for the first-order form.

For the opposite limit, take the reciprocal of the result in (a):

\[
\frac{1}{g_{ext}} = \frac{1}{g_i} + R_s .
\]

The two terms add like resistances in series. When \(g_i\) grows without bound, \(g_{ext}\) approaches \(1/R_s = 10\) mS/µm from below. A very strong channel needs almost no change of \(V_{GS}'\), so nearly the whole gate step appears across \(R_s\), and the current follows from Ohm's law.

## (c) Follow a gate step through the circuit

*The gate voltage is raised by 12 mV. Take \(g_i\) as constant over the step. Find the current change and the division of the step.*

**Answer.** The current change is

\[
\Delta I = g_{ext}\,\Delta V_G = (1.667\ \text{mS/µm})(12\ \text{mV}) = 20\ \text{µA/µm}.
\]

This current raises the internal source by

\[
R_s\,\Delta I = (100\ \Omega\,\text{µm})(20\ \text{µA/µm}) = 2\ \text{mV}.
\]

The channel receives the remaining \(12-2=10\) mV. Multiplied by the intrinsic transconductance, this returns \(2\ \text{mS/µm}\times10\ \text{mV}=20\) µA/µm, so the three numbers are consistent.

The static drop \(IR_s = 0.30\ \text{mA/µm}\times100\ \Omega\,\text{µm} = 30\) mV is a different quantity. It shifts the gate voltage needed to reach the operating point. The loss of transconductance comes from the change of the drop, 2 mV in this step.

## (d) The part played by the drain

*Why is \(R_d\) absent from the result? Generalise to an output conductance \(g_d = dI/dV_{DS}'\), and evaluate for \(g_d = 0.10\) mS/µm.*

**Answer.** The current crosses both resistances, so the internal drain-source voltage is

\[
V_{DS}' = V_D - I(R_s+R_d).
\]

With \(V_D\) fixed, its change is \(dV_{DS}' = -(R_s+R_d)\,dI\). The channel now responds to two internal voltages:

\[
dI = g_i\,dV_{GS}' + g_d\,dV_{DS}'
= g_i\,dV_G - g_iR_s\,dI - g_d(R_s+R_d)\,dI .
\]

Here \(g_i\) is the slope at constant \(V_{DS}'\). Collecting the terms in \(dI\),

\[
\left[1+g_iR_s+g_d(R_s+R_d)\right]dI = g_i\,dV_G ,
\]

\[
g_{ext} = \frac{g_i}{1+g_iR_s+g_d(R_s+R_d)} .
\]

The drain resistance enters only in a product with \(g_d\). If \(g_d=0\), a change of \(V_{DS}'\) does not alter the current, and \(R_d\) drops out. For the given output conductance the extra term is \(0.10\times(0.10+0.10)=0.02\), with conductances in mS/µm and resistances in kΩ µm. Then

\[
g_{ext} = \frac{2}{1+0.20+0.02} = 1.64\ \text{mS/µm},
\]

which is 1.6 % below the answer in (b).

The drain resistance also has an indirect role: it must leave enough voltage to keep the channel saturated. Here

\[
V_{DS}' = 0.50-0.30\times(0.10+0.10) = 0.44\ \text{V}.
\]

Whether this suffices depends on the device. A square-law transistor has \(I\propto V_{ov}^2\), where \(V_{ov}\) is the internal gate voltage above threshold. Its transconductance is \(g_i = 2I/V_{ov}\), so \(V_{ov} = 2(0.30)/2 = 0.30\) V. It saturates for \(V_{DS}'>V_{ov}\), and 0.44 V meets the condition. Solving the full circuit for this device with \(R_d = 0\), 100 and 300 Ω µm, and differentiating the current with respect to \(V_G\), gives 1.667 mS/µm each time. A much larger \(R_d\) would push the device out of saturation, and \(g_d\) could no longer be neglected.

## (e) Better and worse contacts

*Hold \(g_i\) at 2 mS/µm and vary \(R_s\). When is half the transconductance lost? How is \(g_i\) recovered from a measured \(g_{ext}\)?*

**Answer.** Holding \(g_i\) fixed means holding the internal bias fixed, with the external voltages readjusted for each contact. The formula gives

| \(R_s\) (Ω µm) | \(g_{ext}\) (mS/µm) |
|---:|---:|
| 0 | 2.000 |
| 50 | 1.818 |
| 100 | 1.667 |
| 200 | 1.429 |
| 500 | 1.000 |

Half is lost when \(1+g_iR_s=2\), that is, when \(R_s=1/g_i=500\) Ω µm. The quantity \(1/g_i\) is thus the scale against which a source contact is judged. A contact that is harmless for a weak channel can dominate a strong one.

Halving \(R_s\) from 100 to 50 Ω µm raises \(g_{ext}\) by \(1.818/1.667-1=9\) %. Removing the remaining 50 Ω µm would add another 10 %.

To recover the intrinsic value, start from the reciprocal form:

\[
\frac{1}{g_i} = \frac{1}{g_{ext}}-R_s = \frac{1-g_{ext}R_s}{g_{ext}}
\quad\Longrightarrow\quad
g_i = \frac{g_{ext}}{1-g_{ext}R_s}.
\]

With the present numbers, \(1.667/(1-0.1667)=2.00\) mS/µm. The resistance in this formula is that of the source side alone. Inserting the sum \(R_s+R_d=200\) Ω µm would give \(1.667/(1-0.3333)=2.50\) mS/µm, an overestimate of 25 %.

## (f) A contact that responds to the gate

*In some devices the gate also acts on the semiconductor beneath the contact. Let \(dR_s/dV_G=-50\) Ω µm/V at the operating point, where \(R_s\) is still 100 Ω µm. Find the new \(g_{ext}\).*

**Answer.** The drop \(IR_s\) now changes for two reasons, and the product rule gives

\[
dV_{GS}' = dV_G - R_s\,dI - I\,\frac{dR_s}{dV_G}\,dV_G .
\]

Inserting this into \(dI=g_i\,dV_{GS}'\) and collecting terms,

\[
(1+g_iR_s)\,dI = g_i\left(1-I\frac{dR_s}{dV_G}\right)dV_G,
\]

\[
g_{ext} = \frac{g_i\left(1-I\,dR_s/dV_G\right)}{1+g_iR_s}.
\]

The correction is \(I\,dR_s/dV_G = (0.30\ \text{mA/µm})(-50\ \Omega\,\text{µm/V}) = -0.015\), so

\[
g_{ext} = 1.667\times1.015 = 1.69\ \text{mS/µm},
\]

a rise of 1.5 %. The sign is as expected: a higher gate voltage improves the contact, which lowers the source drop and adds to the gate drive. The effect is proportional to the current, and it would be larger for a contact that depends more steeply on the gate.

## (g) Self-heating

*Suppose the stated \(g_i\) is the value at \(T_0=300\) K, and that the intrinsic transconductance varies as \(1/T\). The thermal resistance is \(R_{th}=500\) K µm/mW. Take a current linear in the gate drive above a fixed threshold \(V_T\). At the same \(I\) and \(V_D\), find \(g_{ext}\) for a slow gate sweep and for a fast small signal applied to the hot device.*

**Answer.** The power drawn from the drain supply is \(IV_D=0.30\times0.50=0.15\) mW/µm. Letting all of it heat the channel gives

\[
\Delta T = R_{th}IV_D = 500\times0.15 = 75\ \text{K}.
\]

The linear device obeys \(I=g(T)\,(V_G-V_T-IR_s)\), with \(g(T)=g_iT_0/T\) and \(T=T_0+\Delta T\). Solving for the gate voltage,

\[
V_G-V_T = IR_s+\frac{I}{g_i}\left(1+\frac{R_{th}V_D\,I}{T_0}\right).
\]

In a slow sweep the temperature follows the current. The heating term is quadratic in \(I\), so its derivative carries a factor 2:

\[
\frac{1}{g_{ext}^{slow}} = \frac{dV_G}{dI}
= R_s+\frac{1}{g_i}\left(1+\frac{2\Delta T}{T_0}\right)
= 0.10+\frac{1.50}{2} = 0.85\ \text{kΩ µm},
\]

which gives \(g_{ext}^{slow}=1.18\) mS/µm, 29 % below the answer in (b).

A fast signal leaves the temperature at its hot average value. The intrinsic transconductance is then \(2\times300/375=1.60\) mS/µm, and the formula of (a) applies with this value:

\[
g_{ext}^{fast} = \frac{1.60}{1+1.60\times0.10} = 1.38\ \text{mS/µm},
\]

17 % below the answer in (b).

The result 1.67 mS/µm therefore belongs to a channel that stays at 300 K, as under pulses too short and too sparse to warm it. It also applies to a fast signal on a hot device if 2 mS/µm is the intrinsic value at the hot temperature. The thermal resistance is a rough assumption, and a shift of threshold with temperature has been left out. The \(1/T\) law is meant for a channel limited by phonon scattering. It does not suit a nearly ballistic channel such as the one in (h), so the losses found here should not be carried over to that device.

## (h) Is the intrinsic value attainable?

*Let the channel be monolayer MoS\(_2\), with a rough effective mass of 0.45 electron masses, two valleys and two spins. The gate dielectric is equivalent to 1 nm of SiO\(_2\), with \(C=3.45\) µF/cm². Estimate the intrinsic transconductance without scattering, at 300 K and 0.30 mA/µm.*

**Answer.** Consider the top of the barrier between source and drain. Since \(V_{DS}'=0.44\) V is about 17 times \(kT/q\), carriers arriving from the drain are negligible. Only states moving toward the drain are filled, which is half of the total density of states \(2m/\pi\hbar^2\):

\[
D_+=\frac{m}{\pi\hbar^2},\qquad
n=D_+\int_0^\infty f\,dE=D_+kT\ln(1+e^{\eta}),\qquad \eta=\frac{E_F}{kT}.
\]

Here \(f=1/(1+e^{(E-E_F)/kT})\), and energies are measured from the band edge. Averaging \(v\cos\theta\) over the forward half-circle gives \(2v/\pi\), with \(v=\sqrt{2E/m}\), so

\[
I=qD_+\,\frac{2}{\pi}\int_0^\infty\sqrt{\frac{2E}{m}}\;f\,dE .
\]

Setting \(I=0.30\) mA/µm and solving numerically gives \(E_F\approx-15\) meV, \(n\approx2.2\times10^{12}\) cm\(^{-2}\) and a mean velocity \(I/qn\approx8.6\times10^6\) cm/s. The inputs are rough, so two figures are kept here; the numerical output lists more.

For perfect gate control, a gate change supplies the charge and moves the Fermi level:

\[
dV_{GS}'=\frac{q\,dn}{C}+\frac{dE_F}{q}
=\left(\frac1C+\frac1{C_q}\right)d(qn),\qquad
C_q=q^2\frac{dn}{dE_F}=\frac{q^2D_+}{1+e^{-\eta}} .
\]

Dividing \(dI\) by this expression,

\[
g_i^{bal}=\frac{CC_q}{C+C_q}\,\frac{dI}{d(qn)} .
\]

Numerical evaluation gives about 2.4 mS/µm. The assumed 2 mS/µm is a little over 80 % of this. For this mass it is allowed by the model, but it leaves little room for scattering, which sends carriers back to the source and lowers the current per unit charge. The margin depends on the rough mass: the estimate is about 2.5 mS/µm for 0.40 electron masses, 2.2 mS/µm for 0.55 and just under 2.0 mS/µm for 0.70, where the assumed value is no longer below the ballistic limit.

The field in the equivalent oxide is \(qn/(C\times1\ \text{nm})\approx1.0\) MV/cm, roughly a tenth of the breakdown field of good SiO\(_2\). Scattering would require more charge for the same current, and so a somewhat higher field.

**Comparison with real devices.** For monolayer MoS\(_2\), 100 Ω µm is among the lowest contact resistances reported, and such values refer to densities of order \(10^{13}\) cm\(^{-2}\), several times the channel density found above, so the contact region must be more heavily populated than the channel; many contacts are several times worse. An intrinsic transconductance of 2 mS/µm is far above what is typical of this material, so the example describes an optimistic short-channel device. For the values chosen in (d) and (f), output conductance and the gate-dependent contact each change \(g_{ext}\) by less than 2 %. The 29 % loss in (g) follows from the assumed thermal resistance, \(1/T\) law and linear current law, and does not describe this nearly ballistic channel: at the same current, the ballistic estimate of \(g_i\) is about 2.4 mS/µm at 375 K as well as at 300 K. A more ordinary contact of 500 Ω µm would matter much more than the effects in (d) and (f), reducing \(g_{ext}\) to 1.00 mS/µm at the same \(g_i\). If both contacts are that poor, at 0.30 mA/µm, 0.50 V would leave only 0.20 V across the channel. The square-law device of (d) would then no longer be saturated and would need a higher drain voltage to reach this value. The ballistic channel, with about 8 \(kT/q\) across it, would remain nearly saturated. The remaining values are listed in the numerical output.

## Computed values

```
intrinsic transconductance: 2.00 mS/um
source resistance: 100 ohm um
drain resistance: 100 ohm um
product g_i R_s: 0.200 (pure number)
extrinsic transconductance: 1.6667 mS/um
same, converted: 1667 S/m
loss relative to intrinsic: 16.67 %
upper limit 1/R_s: 10.0 mS/um
operating current: 0.30 mA/um
external drain voltage: 0.50 V
internal drain-source voltage: 0.440 V
static source drop: 30.0 mV
applied gate step: 12.00 mV
rise of internal source: 2.00 mV
step left for channel: 10.00 mV
current step: 20.00 uA/um
g_ext at R_s = 0 ohm um: 2.000 mS/um
g_ext at R_s = 50 ohm um: 1.818 mS/um
g_ext at R_s = 100 ohm um: 1.667 mS/um
g_ext at R_s = 200 ohm um: 1.429 mS/um
g_ext at R_s = 500 ohm um: 1.000 mS/um
assumed output conductance: 0.10 mS/um
g_ext with it: 1.639 mS/um, change -1.6 %
assumed dR_s/dV_G: -50 ohm um/V
g_ext with it: 1.692 mS/um, change 1.5 %
base temperature: 300 K
assumed thermal resistance: 500 K um/mW
dissipated power: 0.150 mW/um
temperature rise: 75.0 K
intrinsic value when hot: 1.600 mS/um
hot channel, fast signal: 1.379 mS/um, change -17.2 %
self-heated dc slope: 1.176 mS/um, change -29.4 %
effective mass: 0.45 electron masses
equivalent oxide thickness: 1.0 nm
oxide capacitance: 3.45 uF/cm2
thermal injection velocity, dilute: 8.02e+06 cm/s
ballistic injection velocity: 8.56e+06 cm/s
ballistic channel density: 2.19e+12 cm^-2
Fermi level minus band edge: -14.6 meV
ballistic ceiling of g_i: 2.39 mS/um
assumed g_i over ceiling: 0.84
equivalent oxide field: 1.02 MV/cm
```
